# Why Narrow Direct Gaps Tend to Give Light Electrons: a program that tests the result

```python
# Result under test: the mass m_c of an s-like conduction edge coupled by momentum
# to p-like valence bands obeys
#   m/m_c = 1 + (E_P/3) * (2/gap + 1/(gap + split)),   E_P = 2 |p|^2 / m,
# with p the S-X momentum matrix element, gap the direct gap and split the
# spin-orbit splitting of the valence edge. At fixed E_P and split a narrower gap gives a
# lighter electron. Energies in eV (zero = valence top), lengths in nm.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

HB = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # hbar^2/2m in eV nm^2
E_P, SPLIT = 22.0, 0.35
GAPS = (1.40, 0.75, 0.35)
MAIN = 0.75


def curvature_ratio(energy, step=0.01):
    """m/m* from finite differences of energy(k), extrapolated to k = 0."""
    e0 = energy(0.0)
    coarse = (energy(step) - e0) / (HB * step**2)
    fine = (energy(step / 2) - e0) / (HB * (step / 2)**2)
    return (4 * fine - coarse) / 3


# ---- One-dimensional crystal, potential 2 V cos(2 pi x/a), at the zone boundary
def crystal_matrix(k, a, v, n_half=8):
    waves = (2 * np.arange(-n_half, n_half) + 1) * np.pi / a
    off = v * np.ones(2 * n_half - 1)
    return np.diag(HB * (waves + k)**2) + np.diag(off, 1) + np.diag(off, -1), waves


def crystal_edge(a, v):
    """Gap, E_P, and m/m_c by curvature, by full sum, by valence band alone."""
    matrix, waves = crystal_matrix(0.0, a, v)
    levels, states = np.linalg.eigh(matrix)
    wave_elements = states.T @ (waves * states[:, 1])
    coupling = 4 * HB * wave_elements**2
    others = np.arange(len(levels)) != 1
    full = 1 + np.sum(coupling[others] / (levels[1] - levels[others]))
    gap = levels[1] - levels[0]
    by_curvature = curvature_ratio(
        lambda k: np.linalg.eigvalsh(crystal_matrix(k, a, v)[0])[1])
    return gap, coupling[0], by_curvature, full, 1 + coupling[0] / gap


A_1D = 0.5
kinetic_scale = 4 * HB * (np.pi / A_1D)**2
print(f"1D crystal: lattice constant = {A_1D:.2f} nm")
print(f"1D crystal: E_P for pure cosine and sine = {kinetic_scale:.3f} eV")
previous_mass = np.inf
for v in (0.60, 0.30, 0.15):
    gap, ep, curved, full, valence_only = crystal_edge(A_1D, v)
    assert abs(curved / full - 1) < 1e-5
    assert abs(valence_only / full - 1) < 0.01
    assert abs(ep / kinetic_scale - 1) < 0.02
    assert abs(gap / (2 * v) - 1) < 0.02
    assert 1 / curved < previous_mass
    previous_mass = 1 / curved
    print(f"1D V={v:.2f} eV: gap = {gap:.4f} eV, E_P = {ep:.3f} eV")
    print(f"   mass: curvature {1/curved:.5f} m, valence only {1/valence_only:.5f} m")

# Counterexample: smaller gap but heavier electron, because E_P falls faster.
wide = crystal_edge(0.5, 0.40)
narrow = crystal_edge(0.8, 0.20)
assert narrow[0] < wide[0] and narrow[1] / wide[1] < narrow[0] / wide[0]
assert 1 / narrow[2] > 1 / wide[2]
for a, v, case in ((0.5, 0.40, wide), (0.8, 0.20, narrow)):
    print(f"Counterexample a={a:.1f} nm, V={v:.2f} eV: gap = {case[0]:.4f} eV,")
    print(f"   E_P = {case[1]:.3f} eV, mass = {1/case[2]:.4f} m")

# ---- Momentum between products of standing waves in a cubic cell, by quadrature
A_3D = 0.58
n_grid = 16
grid = np.arange(n_grid) * A_3D / n_grid
x, y, z = np.meshgrid(grid, grid, grid, indexing="ij")
g = 2 * np.pi / A_3D
s_state = np.cos(g * x) * np.cos(g * y) * np.cos(g * z)
x_state = np.sin(g * x) * np.cos(g * y) * np.cos(g * z)
freq = 2 * np.pi * np.fft.fftfreq(n_grid, A_3D / n_grid)
slope = np.fft.ifft(1j * freq[:, None, None] * np.fft.fft(x_state, axis=0), axis=0).real
p_over_hbar = abs(np.sum(s_state * slope)) / np.sqrt(np.sum(s_state**2) * np.sum(x_state**2))
assert abs(p_over_hbar / g - 1) < 1e-10
print(f"3D standing waves, a = {A_3D:.2f} nm: p/hbar = {p_over_hbar:.3f} 1/nm")
print(f"3D standing waves: estimated E_P = {4*HB*p_over_hbar**2:.2f} eV")


# ---- S, X, Y, Z with spin, plus an optional remote p-like band
PAULI = (np.array([[0, 1], [1, 0]], complex), np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex))
ORBITAL = np.zeros((3, 7, 7), complex)      # angular momentum in the X, Y, Z block
for i, j, l in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    ORBITAL[i, 1 + j, 1 + l] = -1j
    ORBITAL[i, 1 + l, 1 + j] = 1j


def hamiltonian(k_vector, gap, ep_far=0.0, far=3.0):
    k = np.asarray(k_vector, complex)
    h = np.diag([gap] + [-SPLIT / 3] * 3 + [gap + far] * 3).astype(complex)
    for j in range(3):
        for index, strength in ((1 + j, E_P), (4 + j, ep_far)):
            h[0, index] = 1j * np.sqrt(HB * strength) * k[j]
            h[index, 0] = -1j * np.sqrt(HB * strength) * k[j]
    total = np.kron(np.eye(2), h) + HB * np.dot(k, k) * np.eye(14)
    for j in range(3):
        total += SPLIT / 3 * np.kron(PAULI[j], ORBITAL[j])
    return total


def conduction(k, gap, direction=(0, 0, 1), **remote):
    unit = np.array(direction, float) / np.linalg.norm(direction)
    return np.linalg.eigvalsh(hamiltonian(k * unit, gap, **remote))[7]


def repulsion(w):
    """Right-hand side of the mass formula with the gap replaced by the energy w."""
    return 1 + E_P / 3 * (2 / w + 1 / (w + SPLIT))


print(f"Model: E_P = {E_P:.1f} eV, spin-orbit splitting = {SPLIT:.2f} eV")
masses = {}
for gap in GAPS:
    for direction in ((0, 0, 1), (1, 1, 1), (1, 2, 3)):
        ratio = curvature_ratio(lambda k: conduction(k, gap, direction))
        assert abs(ratio / repulsion(gap) - 1) < 1e-5
    masses[gap] = 1 / ratio
    print(f"Gap {gap:.2f} eV: m/m_c = {ratio:.3f}, m_c = {masses[gap]:.5f} m")
assert masses[1.40] > masses[0.75] > masses[0.35]
print(f"Widest to narrowest: gap ratio = {GAPS[0]/GAPS[2]:.2f}, "
      f"mass ratio = {masses[GAPS[0]]/masses[GAPS[2]]:.2f}")
print(f"Main case gap {MAIN:.2f} eV: valence-top term = {2*E_P/(3*MAIN):.3f}")
print(f"Main case: split-off term = {E_P/(3*(MAIN+SPLIT)):.3f}")
print(f"Main case: mass = {masses[MAIN]*const.m_e*1e3:.3e} g")
print(f"Main case without spin-orbit: mass = {1/(1+E_P/MAIN):.5f} m")

# ---- Neglected effect: remote p-like band above the conduction edge
# (coupling and height are assumed for illustration; the real shift may be far smaller)
EP_FAR, FAR = 6.0, 3.0
with_far = curvature_ratio(lambda k: conduction(k, MAIN, ep_far=EP_FAR, far=FAR))
assert abs(with_far / (repulsion(MAIN) - EP_FAR / FAR) - 1) < 1e-5
print(f"Remote band: coupling = {EP_FAR:.1f} eV, height = {FAR:.1f} eV")
print(f"Remote band: mass = {1/with_far:.5f} m, "
      f"change = {100*(1/with_far/masses[MAIN]-1):+.1f} %")

# ---- Neglected effect: confinement and filling of a thin channel
# (flat floor, and hard walls at which the S amplitude vanishes)
THICKNESS, SHEET = 10.0, 2e12
k_wall = np.pi / THICKNESS
k_fermi = np.sqrt(2 * np.pi * SHEET * 1e-14)
k_total = np.hypot(k_wall, k_fermi)
energy_top = conduction(k_total, MAIN)
w_top = energy_top - HB * k_total**2
assert abs((energy_top - MAIN) / (HB * k_total**2 * repulsion(w_top)) - 1) < 1e-9
dk = 1e-4
velocity_slope = (conduction(k_total + dk, MAIN) - conduction(k_total - dk, MAIN)) / (2 * dk)
mass_top = 2 * HB * k_total / velocity_slope
assert mass_top > masses[MAIN]
energy_wall = conduction(k_wall, MAIN)
thermal = const.k * 300 / const.e
print(f"Channel: thickness = {THICKNESS:.0f} nm, density = {SHEET:.1e} 1/cm2")
print(f"Channel: k_wall = {k_wall:.4f}, k_Fermi = {k_fermi:.4f}, total = {k_total:.4f} 1/nm")
print(f"Channel: confinement energy = {energy_wall-MAIN:.4f} eV")
print(f"Channel: Fermi energy above subband = {energy_top-energy_wall:.4f} eV")
print(f"Channel: kT at 300 K = {thermal:.4f} eV")
print(f"Channel: Fermi level above bulk edge = {energy_top-MAIN:.4f} eV")
print(f"Channel: same with constant mass = {HB*k_total**2*repulsion(MAIN):.4f} eV")
print(f"Channel: mass at Fermi level = {mass_top:.5f} m, "
      f"change = {100*(mass_top/masses[MAIN]-1):+.1f} %")

# ---- Neglected effect: gap reduction on heating
GAP_DROP = 0.04
mass_hot = 1 / curvature_ratio(lambda k: conduction(k, MAIN - GAP_DROP))
print(f"Heating by 100 K: rough gap drop = {GAP_DROP:.2f} eV")
print(f"Heating: mass = {mass_hot:.5f} m, change = {100*(mass_hot/masses[MAIN]-1):+.1f} %")


# ---- Neglected effect: interband tunnelling, for bulk in a uniform field and with no
# transverse wave number; confinement in a thin channel raises the exponents
def decay_constant(energy, gap):
    def mismatch(square):
        return energy - gap + HB * square * repulsion(energy + HB * square)
    return np.sqrt(brentq(mismatch, 0.0, (gap - energy) / HB, xtol=1e-14))


FIELD = 0.5                                  # MV/cm; 1 MV/cm = 0.1 V/nm
print(f"Tunnelling: field = {FIELD:.1f} MV/cm")
exponents = []
for gap in GAPS:
    probe = 0.3 * gap
    kappa = decay_constant(probe, gap)
    spectrum = np.linalg.eigvals(hamiltonian((0, 0, 1j * kappa), gap))
    assert np.min(abs(spectrum - probe)) < 1e-6
    action = quad(decay_constant, 0, gap, args=(gap,), epsabs=1e-8, epsrel=1e-7)[0]
    exponents.append(2 * action / (0.1 * FIELD))
    print(f"Tunnelling gap {gap:.2f} eV: exponent = {exponents[-1]:.2f}, "
          f"exp(-exponent) = {np.exp(-exponents[-1]):.2e}")
assert exponents[0] > exponents[1] > exponents[2]

print("tests ok")
```

Output:

```
1D crystal: lattice constant = 0.50 nm
1D crystal: E_P for pure cosine and sine = 6.016 eV
1D V=0.60 eV: gap = 1.1970 eV, E_P = 6.076 eV
   mass: curvature 0.16475 m, valence only 0.16458 m
1D V=0.30 eV: gap = 0.5996 eV, E_P = 6.031 eV
   mass: curvature 0.09044 m, valence only 0.09043 m
1D V=0.15 eV: gap = 0.3000 eV, E_P = 6.020 eV
   mass: curvature 0.04746 m, valence only 0.04746 m
Counterexample a=0.5 nm, V=0.40 eV: gap = 0.7991 eV,
   E_P = 6.043 eV, mass = 0.1168 m
Counterexample a=0.8 nm, V=0.20 eV: gap = 0.3993 eV,
   E_P = 2.367 eV, mass = 0.1444 m
3D standing waves, a = 0.58 nm: p/hbar = 10.833 1/nm
3D standing waves: estimated E_P = 17.88 eV
Model: E_P = 22.0 eV, spin-orbit splitting = 0.35 eV
Gap 1.40 eV: m/m_c = 15.667, m_c = 0.06383 m
Gap 0.75 eV: m/m_c = 27.222, m_c = 0.03673 m
Gap 0.35 eV: m/m_c = 53.381, m_c = 0.01873 m
Widest to narrowest: gap ratio = 4.00, mass ratio = 3.41
Main case gap 0.75 eV: valence-top term = 19.556
Main case: split-off term = 6.667
Main case: mass = 3.346e-29 g
Main case without spin-orbit: mass = 0.03297 m
Remote band: coupling = 6.0 eV, height = 3.0 eV
Remote band: mass = 0.03965 m, change = +7.9 %
Channel: thickness = 10 nm, density = 2.0e+12 1/cm2
Channel: k_wall = 0.3142, k_Fermi = 0.3545, total = 0.4737 1/nm
Channel: confinement energy = 0.0927 eV
Channel: Fermi energy above subband = 0.0991 eV
Channel: kT at 300 K = 0.0259 eV
Channel: Fermi level above bulk edge = 0.1917 eV
Channel: same with constant mass = 0.2327 eV
Channel: mass at Fermi level = 0.05227 m, change = +42.3 %
Heating by 100 K: rough gap drop = 0.04 eV
Heating: mass = 0.03499 m, change = -4.7 %
Tunnelling: field = 0.5 MV/cm
Tunnelling gap 1.40 eV: exponent = 36.05, exp(-exponent) = 2.20e-16
Tunnelling gap 0.75 eV: exponent = 10.63, exp(-exponent) = 2.42e-05
Tunnelling gap 0.35 eV: exponent = 2.40, exp(-exponent) = 9.11e-02
tests ok
```
